# When linear finite elements lose positivity in dopant diffusion: test program

```python
"""Linear triangles for dC/dt = div(D grad C), closed boundary.
Result under test: the coupling of an interior edge is
  K_ij = -(D1 cot(alpha) + D2 cot(beta))/2,
alpha, beta = angles opposite the edge; D1, D2 = diffusivities of its triangles.
For D1 = D2 it is positive (wrong sign) exactly if alpha + beta > 180 degrees.
With lumped mass such a coupling makes some nonnegative data go negative.
Lengths in nm, times in s, diffusivity in nm^2/s, C relative to the pulse C0.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import Delaunay


def assemble(nodes, triangles, diffusivities):
    """Stiffness and consistent mass from the hat functions themselves."""
    n = len(nodes)
    stiff, mass = np.zeros((n, n)), np.zeros((n, n))
    hats_at_midpoints = np.array([[.5, .5, 0], [0, .5, .5], [.5, 0, .5]])
    for tri, diff in zip(triangles, diffusivities):
        tri = list(tri)
        vertex_matrix = np.column_stack([np.ones(3), nodes[tri]])
        area = abs(np.linalg.det(vertex_matrix)) / 2
        gradients = np.linalg.inv(vertex_matrix)[1:, :]
        block = np.ix_(tri, tri)
        stiff[block] += diff * area * gradients.T @ gradients
        mass[block] += area / 3 * hats_at_midpoints.T @ hats_at_midpoints
    return stiff, mass


def angle(nodes, apex, i, j):
    u, v = nodes[i] - nodes[apex], nodes[j] - nodes[apex]
    return np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v))


def cot(x):
    return 1 / np.tan(x)


def off_diagonal(matrix):
    return matrix[~np.eye(len(matrix), dtype=bool)]


A, B, P, Q = range(4)
EDGE_AB = [(A, B, P), (A, Q, B)]
EDGE_PQ = [(A, Q, P), (B, P, Q)]
rng = np.random.default_rng(7)

# Random convex quadrilaterals: formula, sign rule, flip, loss of positivity
wrong_count = rescued_count = equivalence_count = 0
for trial in range(400):
    quad = np.array([[-1, 0], [1, 0],
                     [rng.uniform(-.8, .8), rng.uniform(.2, 2)],
                     [rng.uniform(-.8, .8), -rng.uniform(.2, 2)]])
    alpha, beta = angle(quad, P, A, B), angle(quad, Q, A, B)
    d_pair = rng.uniform(.2, 5, 2)
    weighted, _ = assemble(quad, EDGE_AB, d_pair)
    formula = -(d_pair[0] * cot(alpha) + d_pair[1] * cot(beta)) / 2
    assert abs(weighted[A, B] - formula) < 1e-10
    stiff, mass = assemble(quad, EDGE_AB, [1, 1])
    if abs(alpha + beta - np.pi) > 1e-6:
        assert (stiff[A, B] > 0) == (alpha + beta > np.pi)
    if alpha + beta > np.pi + 1e-6:
        wrong_count += 1
        rescued_count += weighted[A, B] < 0
        flipped, _ = assemble(quad, EDGE_PQ, [1, 1])
        assert flipped[P, Q] < 0
    edges = [(A, B), (A, P), (A, Q), (B, P), (B, Q)]
    couplings = np.array([stiff[i, j] for i, j in edges])
    if np.min(abs(couplings)) > .02 * np.max(abs(stiff)):
        lumped = mass.sum(axis=1)
        short = 1e-6 * lumped.min() / np.max(abs(stiff))
        lowest = expm(-short * stiff / lumped[:, None]).min()
        if couplings.max() > 0:
            assert lowest < -1e-12
        else:
            assert lowest > -1e-14
        equivalence_count += 1
assert wrong_count > 20 and rescued_count > 0 and equivalence_count > 50

# Rectangle: the diagonal has opposite angles summing to 180 degrees
rectangle = np.array([[0, 0], [3, 1], [0, 1], [3, 0]], float)
assert abs(assemble(rectangle, EDGE_AB, [1, 1])[0][A, B]) < 1e-12

# Delaunay triangles, equal D: interior couplings are safe, boundary ones need not be
points = rng.random((60, 2))
simplices = Delaunay(points).simplices
stiff, _ = assemble(points, simplices, np.ones(len(simplices)))
opposite = {}
for tri in simplices:
    for s in range(3):
        i, j = sorted((tri[s], tri[(s + 1) % 3]))
        opposite.setdefault((i, j), []).append(tri[(s + 2) % 3])
bad_boundary = 0
for (i, j), apexes in opposite.items():
    if len(apexes) == 2:
        assert stiff[i, j] < 1e-9 * np.max(abs(stiff))
    elif stiff[i, j] > 1e-6:
        assert angle(points, apexes[0], i, j) > np.pi / 2
        bad_boundary += 1
assert bad_boundary > 0

# Worked example: kite, boron in silicon near 1000 C (rough parameters)
D, C0 = 1.5, 1e18                       # nm^2/s, cm^-3
kite = np.array([[-20, 0], [20, 0], [0, 10], [0, -10]], float)
K, M = assemble(kite, EDGE_AB, [D, D])
m = M.sum(axis=1)
K_good, M_good = assemble(kite, EDGE_PQ, [D, D])
m_good = M_good.sum(axis=1)
pulse = np.array([1., 0, 0, 0])


def evolve(t, stiffness=K, lumped=m):
    return expm(-t * stiffness / lumped[:, None]) @ pulse


def euler_step(tau, state, stiffness=K, mass_matrix=np.diag(m)):
    return np.linalg.solve(mass_matrix + tau * stiffness, mass_matrix @ state)


def deepest(stiffness, upper):
    return minimize_scalar(lambda t: evolve(t, stiffness)[B],
                           bounds=(0, upper), method="bounded",
                           options={"xatol": 1e-9})


gamma, delta = angle(kite, P, A, B), angle(kite, B, A, P)
k_ab, k_ap = -D * cot(gamma), -D * cot(delta) / 2
lam1 = -2 * (k_ab + k_ap) / m[A]
lam2 = -2 * k_ap * (1 / m[A] + 1 / m[P])
w = m[A] / (m[A] + m[P])


def c_b(t):
    return (w + (1 - w) * np.exp(-lam2 * t) - np.exp(-lam1 * t)) / 2


for t in (.5, 5, 40, 150):
    assert abs(evolve(t)[B] - c_b(t)) < 1e-11
t_min = np.log((1 - w) * lam2 / lam1) / (lam2 - lam1)
search = deepest(K, 70)
assert abs(search.x - t_min) < 1e-3 and abs(search.fun - c_b(t_min)) < 1e-9
t_back = brentq(lambda t: evolve(t)[B], t_min, 300)
initial_rate = -k_ab / m[B]
assert abs(evolve(1e-4)[B] / 1e-4 / initial_rate - 1) < 1e-4
assert np.linalg.eigvalsh(K).min() > -1e-12
assert abs(m @ evolve(t_min) - m @ pulse) < 1e-9

# One backward Euler step: negative only below a limit
tau_star = ((1 - w) * lam2 - lam1) / (w * lam1 * lam2)
assert abs(brentq(lambda s: euler_step(s, pulse)[B], 1, 500) - tau_star) < 1e-6
state, history = pulse.copy(), []
for step in range(100):
    state = euler_step(1., state)
    history.append(state[B])
euler_min = min(history)
assert abs(euler_min - c_b(t_min)) < 5e-3

# Which data make B fall: ratio C_P/C_A below a limit
ratio_limit = k_ab / (2 * abs(k_ap))
for factor, sign in ((.97, -1), (1.03, 1)):
    ratio = factor * ratio_limit
    data = np.array([1, 0, ratio, ratio])
    assert np.sign((expm(-1e-5 * K / m[:, None]) @ data)[B]) == sign

# Flipped edge: positive at every tested time and step
times = np.geomspace(.01, 300, 60)
for t in times:
    assert expm(-t * K_good / m_good[:, None]).min() > -1e-13
    assert euler_step(t, np.eye(4), K_good, np.diag(m_good)).min() > -1e-13
good_b = evolve(t_min, K_good, m_good)[B]

# Consistent mass on the flipped mesh: short steps fail, long ones are safe
consistent_b = euler_step(1., pulse, K_good, M_good)[B]
assert consistent_b < -1e-3
good_edges = [(P, Q), (A, P), (A, Q), (B, P), (B, Q)]
tau_safe = max(M_good[e] / abs(K_good[e]) for e in good_edges)
for tau in tau_safe * np.array([1.0001, 2, 10]):
    assert euler_step(tau, np.eye(4), K_good, M_good).min() > -1e-13

# Similar refinement: each triangle is cut into four of the same shape
fine_nodes, middle, fine_triangles = list(kite), {}, []
for tri in EDGE_AB:
    mids = []
    for s in range(3):
        key = tuple(sorted((tri[s], tri[(s + 1) % 3])))
        if key not in middle:
            middle[key] = len(fine_nodes)
            fine_nodes.append((kite[key[0]] + kite[key[1]]) / 2)
        mids.append(middle[key])
    a, b, c = mids
    fine_triangles += [(tri[0], a, c), (tri[1], b, a), (tri[2], c, b), (a, b, c)]
K_fine, M_fine = assemble(np.array(fine_nodes), fine_triangles, [D] * 8)
m_fine = M_fine.sum(axis=1)
assert abs(off_diagonal(K_fine).max() - K[A, B]) < 1e-10
fine_min = min(expm(-t * K_fine / m_fine[:, None]).min() for t in times)
assert fine_min < -1e-3

# Neglected effects, sized with rough inputs
T, n_i, E_a = 1273., 7e18, 3.5          # K, cm^-3, eV
supersaturation = 100.
D_oxide, segregation = 3e-4, .3         # nm^2/s, C_Si/C_oxide
hole_ratio = C0 / (2 * n_i) + np.sqrt(1 + (C0 / (2 * n_i))**2)
field_factor = 1 + C0 / np.sqrt(C0**2 + 4 * n_i**2)
extrinsic = hole_ratio * field_factor
ten_kelvin = np.exp(E_a * q_e / k_B * (1 / T - 1 / (T + 10)))
for factor in (extrinsic, supersaturation):
    scaled = deepest(factor * K, 70 / factor)
    assert abs(scaled.x * factor - t_min) < 1e-2
    assert abs(scaled.fun - c_b(t_min)) < 1e-8
for pair in ([1, supersaturation], [supersaturation, 1]):
    assert assemble(kite, EDGE_AB, pair)[0][A, B] > 0
side = np.linalg.norm(kite[A] - kite[P])
uptake = 2 * np.sqrt(D_oxide * t_min / np.pi) / segregation
oxide_fraction = 4 * side * uptake / m.sum()
loss = deepest(K + uptake / t_min * side * np.eye(4), 70)
assert loss.fun < 0
atoms = C0 * 1e-21 * m[A] * 1000        # 1000 nm of device width

print(f"Diffusivity D (rough input): {D:.2f} nm^2/s = {D*1e-14:.2e} cm^2/s")
print(f"Pulse at A: {C0:.1e} cm^-3")
print(f"Nodes A, B: x = {kite[A,0]:.0f}, {kite[B,0]:.0f} nm, y = 0")
print(f"Nodes P, Q: y = {kite[P,1]:.0f}, {kite[Q,1]:.0f} nm, x = 0")
print(f"Angle at P and at Q: {np.degrees(gamma):.2f} deg")
print(f"Opposite-angle sum for AB: {np.degrees(2*gamma):.2f} deg")
print(f"Angle ABP: {np.degrees(delta):.2f} deg")
print(f"K_AB: {K[A,B]:+.4f} nm^2/s")
print(f"K_AP: {K[A,P]:+.4f} nm^2/s")
print(f"K_AA: {K[A,A]:+.4f} nm^2/s")
print(f"Lumped masses m_A, m_P: {m[A]:.2f}, {m[P]:.2f} nm^2")
print(f"Initial rate at B: {initial_rate*C0:.3e} cm^-3/s")
print(f"lambda1, lambda2: {lam1:.6f}, {lam2:.6f} 1/s")
print(f"Weight w: {w:.4f}")
print(f"Time of minimum at B: {t_min:.2f} s")
print(f"Minimum C_B: {c_b(t_min)*C0:.3e} cm^-3 = {100*c_b(t_min):.2f} % of C0")
print(f"C_B positive again after: {t_back:.2f} s")
print(f"Final uniform C: {m[A]/m.sum()*C0:.3e} cm^-3")
print(f"Backward Euler limit tau*: {tau_star:.2f} s")
for tau in (1, 10, 30, 100):
    print(f"C_B/C0 after one step of {tau} s: {euler_step(tau, pulse)[B]:+.5f}")
print(f"Lowest C_B/C0 with repeated 1 s steps: {euler_min:+.5f}")
print(f"B falls if C_P/C_A is below: {ratio_limit:.4f}")
print(f"Refined mesh, largest coupling: {off_diagonal(K_fine).max():+.4f} nm^2/s")
print(f"Refined mesh, lowest C/C0 on time grid, any pulse: {fine_min:+.4f}")
print(f"Flipped: angle sum for PQ {np.degrees(2*angle(kite,A,P,Q)):.2f} deg")
print(f"Flipped: K_PQ, K_AP {K_good[P,Q]:+.4f}, {K_good[A,P]:+.4f} nm^2/s")
print(f"Flipped: angle AQP {np.degrees(angle(kite,Q,A,P)):.2f} deg")
print(f"Flipped: m_A, m_P {m_good[A]:.2f}, {m_good[P]:.2f} nm^2")
print(f"Flipped: C_B/C0 at {t_min:.2f} s {good_b:+.5f}")
print(f"Flipped, consistent mass, one 1 s step: C_B/C0 {consistent_b:+.5f}")
print(f"Flipped, consistent mass, sufficient step: {tau_safe:.2f} s")
print(f"Random quads: wrong-signed {wrong_count} of 400")
print(f"  of these, right-signed with unequal D: {rescued_count}")
print(f"Delaunay test mesh: wrong-signed boundary edges {bad_boundary}")
print(f"Rough inputs: T {T:.0f} K, n_i {n_i:.0e} cm^-3, E_a {E_a:.1f} eV")
print(f"Hole ratio p/n_i, field factor: {hole_ratio:.3f}, {field_factor:.3f}")
print(f"Extrinsic factor on D at C0: {extrinsic:.3f}")
print(f"  time of minimum with this factor everywhere: {t_min/extrinsic:.2f} s")
print(f"Damage factor on D (rough input): {supersaturation:.0f}")
print(f"  time of minimum then: {t_min/supersaturation:.3f} s")
print(f"Factor on D for +10 K: {ten_kelvin:.3f}")
print(f"Oxide D (rough input): {D_oxide:.1e} nm^2/s")
print(f"Segregation C_Si/C_oxide (rough input): {segregation:.1f}")
print(f"Oxide uptake by {t_min:.1f} s, all sides: {100*oxide_fraction:.1f} % of a uniformly spread dose")
print(f"Minimum C_B/C0 with this loss as a constant rate: {loss.fun:+.5f}")
print(f"Atoms in pulse, 1000 nm width: {atoms:.0f}")
print(f"  relative counting noise: {100/np.sqrt(atoms):.1f} %")
print("all assertions hold")
```

Output:

```
Diffusivity D (rough input): 1.50 nm^2/s = 1.50e-14 cm^2/s
Pulse at A: 1.0e+18 cm^-3
Nodes A, B: x = -20, 20 nm, y = 0
Nodes P, Q: y = 10, -10 nm, x = 0
Angle at P and at Q: 126.87 deg
Opposite-angle sum for AB: 253.74 deg
Angle ABP: 26.57 deg
K_AB: +1.1250 nm^2/s
K_AP: -1.5000 nm^2/s
K_AA: +1.8750 nm^2/s
Lumped masses m_A, m_P: 133.33, 66.67 nm^2
Initial rate at B: -8.437e+15 cm^-3/s
lambda1, lambda2: 0.005625, 0.067500 1/s
Weight w: 0.6667
Time of minimum at B: 22.40 s
Minimum C_B: -7.073e+16 cm^-3 = -7.07 % of C0
C_B positive again after: 71.37 s
Final uniform C: 3.333e+17 cm^-3
Backward Euler limit tau*: 66.67 s
C_B/C0 after one step of 1 s: -0.00774
C_B/C0 after one step of 10 s: -0.04054
C_B/C0 after one step of 30 s: -0.03938
C_B/C0 after one step of 100 s: +0.03484
Lowest C_B/C0 with repeated 1 s steps: -0.06905
B falls if C_P/C_A is below: 0.3750
Refined mesh, largest coupling: +1.1250 nm^2/s
Refined mesh, lowest C/C0 on time grid, any pulse: -0.0764
Flipped: angle sum for PQ 106.26 deg
Flipped: K_PQ, K_AP -1.1250, -0.3750 nm^2/s
Flipped: angle AQP 63.43 deg
Flipped: m_A, m_P 66.67, 133.33 nm^2
Flipped: C_B/C0 at 22.40 s +0.00646
Flipped, consistent mass, one 1 s step: C_B/C0 -0.01007
Flipped, consistent mass, sufficient step: 44.44 s
Random quads: wrong-signed 164 of 400
  of these, right-signed with unequal D: 24
Delaunay test mesh: wrong-signed boundary edges 7
Rough inputs: T 1273 K, n_i 7e+18 cm^-3, E_a 3.5 eV
Hole ratio p/n_i, field factor: 1.074, 1.071
Extrinsic factor on D at C0: 1.150
  time of minimum with this factor everywhere: 19.47 s
Damage factor on D (rough input): 100
  time of minimum then: 0.224 s
Factor on D for +10 K: 1.282
Oxide D (rough input): 3.0e-04 nm^2/s
Segregation C_Si/C_oxide (rough input): 0.3
Oxide uptake by 22.4 s, all sides: 6.9 % of a uniformly spread dose
Minimum C_B/C0 with this loss as a constant rate: -0.06819
Atoms in pulse, 1000 nm width: 133
  relative counting noise: 8.7 %
all assertions hold
```
